## Barrier height and mass from Fowler–Nordheim (Gundlach) oscillations

**Problem.** A single thick GaAs/AlGaAs barrier at 4 K has thickness $d$ = 40 ± 0.5 nm. Its current shows these crests about the smooth tunnelling background, numbered from the first, $n=1$:

| $n$ | $V_n$ (V) |
|---|---|
| 2 | 0.403 |
| 4 | 0.554 |
| 6 | 0.729 |

The readings are made for this exercise and rounded as data are. Each has an independent standard error $\sigma_V$ = 1 mV. Find the barrier height $\phi$ and the barrier mass $m$ from crests 2 and 6, and test the result on crest 4.

**Model.** $V$ is the voltage across the barrier, the field $F=V/d$ is uniform, and $q>0$. Electrons enter at one energy, a height $\phi$ below the barrier edge at the emitter, and $m$ is constant. Beyond the turning point $x_t=\phi/(qF)$, let

$$z=\frac{x-x_t}{\ell},\qquad \ell=\left(\frac{\hbar^2}{2mqF}\right)^{1/3},\qquad s=\frac{d-x_t}{\ell}.$$

Then $\psi=A\,\mathrm{Ai}(-z)+B\,\mathrm{Bi}(-z)$. For a thick barrier the Bi part dominates at the emitter, so the incident wave fixes $|B|$. Continuity of $\psi$ and $\psi'/m$ with an outgoing anode wave (wave number $k_c$, mass $m_c$) gives $d\psi/dz=i\kappa\psi$ at $z=s$, with $\kappa=k_c\ell m/m_c$. Relative to the reflectionless wave $\mathrm{Bi}+i\,\mathrm{Ai}$ of equal $|B|$, the WKB reference, the transmission is

$$G=\frac{\kappa}{\pi\left[\kappa^2\mathrm{Ai}(-s)^2+\mathrm{Ai}'(-s)^2\right]}.$$

For large $s$, with $\rho=\kappa/\sqrt s>1$ and $|r|=(\rho-1)/(\rho+1)$,

$$G=\frac{1-|r|^2}{1+|r|^2+2|r|\sin2\zeta},\qquad 2\zeta=\frac{4\sqrt{2m}}{3q\hbar F}(qV-\phi)^{3/2}.$$

At fixed $|r|$ the phase average of $G$ is 1, and to first order in $|r|$ the relative amplitude is $2|r|$. If scattering reduces coherent intensity as $e^{-\text{path}/\lambda}$, the round trip $2L$, with $L=d(1-\phi/qV)$, changes this amplitude to $2|r|e^{-L/\lambda}$.

Crests are located with $\kappa$ held fixed. Since

$$\frac{d}{ds}\left[\kappa^2\mathrm{Ai}^2+\mathrm{Ai}'^2\right]=-2(\kappa^2-s)\,\mathrm{Ai}\,\mathrm{Ai}',$$

they lie at the zeros of $\mathrm{Ai}(-s)$ for $\kappa^2>s$. The large-$s$ form of these zeros is $\zeta_n=\pi(n-1/4)$, so $2\zeta$ advances by $2\pi$ per crest.

**Inversion.** With $E_1=1$ eV, the crest condition becomes a straight line:

$$qV_n=\phi+Cy_n,\qquad y_n=\left[\frac{(n-1/4)\,qV_n}{E_1}\right]^{2/3},\qquad m=\frac{9\pi^2\hbar^2E_1^2}{8d^2C^3}.$$

Crests 2 and 6 give

$$C=\frac{q(V_6-V_2)}{y_6-y_2},\qquad \phi=qV_2-Cy_2,$$

hence $C$ = 180 meV.

**Errors.** Since $y_n$ contains $V_n$, differentiating the line gives

$$g_n\,q\,\delta V_n=\delta\phi+y_n\,\delta C,\qquad g_n=\frac13+\frac{2\phi}{3qV_n}.$$

Solving for the two unknowns and adding independent errors in quadrature,

$$\sigma_\phi=\frac{q\sigma_V\sqrt{(y_6g_2)^2+(y_2g_6)^2}}{y_6-y_2},\qquad \sigma_C=\frac{q\sigma_V\sqrt{g_2^2+g_6^2}}{y_6-y_2},$$

$$\frac{\sigma_m}{m}=\sqrt{\left(\frac{2\sigma_d}{d}\right)^2+\left(\frac{3\sigma_C}{C}\right)^2}.$$

The thickness term is the larger one in $\sigma_m$, while $\phi$ does not depend on $d$.

Using the second zero of $\mathrm{Ai}(-s)$ instead of its large-$s$ form would raise the calculated $V_2$ by 0.28 mV to first order, less than $\sigma_V$.

**Result.**

- $\phi$ = 0.260 ± 0.0011 eV
- $m$ = 0.0901 ± 0.0024 $m_e$

The line then predicts $V_4$ = 0.5536 V, which agrees with the unused reading within $\sigma_V$.